# Crossing of Two Island-Density Scaling Laws on a Square Lattice: a program that tests the result

```python
"""
Result under test: for growth on a square lattice the island-density laws
    N_i = eta_i * R**(-i/(i+2)) * exp(E_i/((i+2) k T)),  R = D/F,
with D = nu*exp(-E_d/kT), cross for i=1 and i=3 (equal eta) at
    T_x = (E_d + 1.5 E_b) / (k ln(nu/F)).
Symbols: i critical size, E_i = (bonds of the best i-atom cluster)*E_b,
E_d diffusion barrier, E_b bond energy, nu attempt frequency, F flux in
monolayers per second, N islands per site, n1 monomers per site, theta coverage.
D is in site areas per second. Energies are in eV, temperatures in K.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

KB = k_joule / charge
E_D, E_B = 0.45, 0.30
NU, FLUX = 1.0e13, 1.0e-2
SPACING_NM = 0.25
THETA = 0.1
LOG_RATIO = np.log(NU / FLUX)
MAX_SIZE = 8


def enumerate_clusters(max_size):
    """All fixed lattice clusters: best bond number and its multiplicity."""
    shapes = {frozenset([(0, 0)])}
    best, count = {}, {}
    for size in range(1, max_size + 1):
        bonds = [sum(((x + 1, y) in s) + ((x, y + 1) in s) for x, y in s)
                 for s in shapes]
        best[size] = max(bonds)
        count[size] = bonds.count(max(bonds))
        if size == max_size:
            break
        larger = set()
        for s in shapes:
            for x, y in s:
                for site in ((x+1, y), (x-1, y), (x, y+1), (x, y-1)):
                    if site not in s:
                        t = list(s) + [site]
                        x0 = min(p[0] for p in t)
                        y0 = min(p[1] for p in t)
                        larger.add(frozenset((p[0]-x0, p[1]-y0) for p in t))
        shapes = larger
    return best, count


BONDS, MULTIPLICITY = enumerate_clusters(MAX_SIZE)
assert [BONDS[j] for j in range(1, 6)] == [0, 1, 2, 4, 5]


def log_density(i, temp, log_ratio=LOG_RATIO, log_eta=0.0):
    beta = 1 / (KB * temp)
    log_r = log_ratio - E_D * beta
    return log_eta + (-i * log_r + BONDS[i] * E_B * beta) / (i + 2)


def log_prefactor(i, theta=THETA, multiplicity=1, capture=1.0):
    """From N**(i+1) dN = multiplicity*capture**(-i)*... d(theta)."""
    return np.log((i + 2) * theta * multiplicity * capture**(-i)) / (i + 2)


def numerical_crossing(i, j, log_eta_i=0.0, log_eta_j=0.0, log_ratio=LOG_RATIO):
    return brentq(lambda t: log_density(i, t, log_ratio, log_eta_i)
                  - log_density(j, t, log_ratio, log_eta_j), 60, 1500)


def crossing_formula(log_eta_difference=0.0, log_ratio=LOG_RATIO):
    return (E_D + 1.5*E_B) / (KB*(log_ratio - 3.75*log_eta_difference))


# Crossing from a root search on the laws, against the closed formula
T_X = crossing_formula()
assert abs(numerical_crossing(1, 3) - T_X) < 1e-6
assert abs(numerical_crossing(1, 2) - T_X) < 1e-6
assert abs(numerical_crossing(2, 3) - T_X) < 1e-6
assert abs(T_X - 302) < 1
T_UPPER = (E_D + 2.75 * E_B) / (KB * LOG_RATIO)
assert abs(numerical_crossing(3, 5) - T_UPPER) < 1e-6


def governing_size(temp):
    return min(range(1, MAX_SIZE + 1), key=lambda i: log_density(i, temp))


assert governing_size(250) == 1 and governing_size(T_X - 1) == 1
assert governing_size(T_X + 1) == 3 and governing_size(T_UPPER - 1) == 3
assert governing_size(T_UPPER + 1) > 3

beta_x = 1 / (KB * T_X)
R_X = np.exp(LOG_RATIO - E_D * beta_x)
N_X = np.exp(log_density(1, T_X))
N1_X = 1 / (R_X * N_X)
assert abs(N1_X * np.exp(E_B * beta_x) - 1) < 1e-9


def detachment_factors(temp):
    """Detachment over D for sizes 2..MAX_SIZE; larger islands never decay."""
    steps = [BONDS[j] - BONDS[j - 1] for j in range(2, MAX_SIZE + 1)]
    return np.append(np.exp(-np.array(steps) * E_B / (KB * temp)), 0.0)


def steady_nucleation_rate(n1, temp):
    """Rate over D at fixed n1, from a linear solve for all cluster sizes."""
    loss = detachment_factors(temp)
    m = MAX_SIZE - 1
    a, rhs = np.zeros((m, m)), np.zeros(m)
    for q in range(m):
        a[q, q] = -(n1 + loss[q])
        if q > 0:
            a[q, q - 1] = n1
        if q < m - 1:
            a[q, q + 1] = loss[q + 1]
    rhs[0] = -n1**2
    clusters = np.linalg.solve(a, rhs)
    return n1 * clusters[-1]


# Nucleation steps act in series
for temp, n1 in ((T_X, N1_X), (260.0, 5e-5), (360.0, 7e-6)):
    single = [n1**(j + 1) * np.exp(BONDS[j] * E_B / (KB * temp))
              for j in range(1, MAX_SIZE + 1)]
    series = 1 / sum(1 / s for s in single)
    assert abs(steady_nucleation_rate(n1, temp) / series - 1) < 1e-6
rate_fraction = steady_nucleation_rate(N1_X, T_X) / N1_X**2
assert abs(rate_fraction - 1 / 3) < 1e-3


def grow(temp, log_ratio=LOG_RATIO, dimer_barrier=None):
    """Island density at THETA from rate equations for every cluster size.
    No single critical size is assumed, but islands above MAX_SIZE, which
    form the last class, never lose atoms.
    Mobile dimers, if asked for, are absorbed by islands of the last class."""
    beta = 1 / (KB * temp)
    r = np.exp(log_ratio - E_D * beta)
    loss = detachment_factors(temp)
    hop = 0.0 if dimer_barrier is None else np.exp(-(dimer_barrier-E_D)*beta)
    m = MAX_SIZE + 1
    stoich = np.zeros((m, m - 1))
    stoich[0, :] = -1
    stoich[0, 0] = -2
    for j in range(m - 1):
        stoich[j + 1, j] += 1
        if j > 0:
            stoich[j, j] -= 1

    def rhs(_, n):
        d = stoich @ (r * (n[0] * n[:-1] - loss * n[1:]))
        d[0] += 1 - r * n[0] * n[-1]
        d[1] -= r * hop * n[1] * n[-1]
        return d

    def jac(_, n):
        g = np.zeros((m - 1, m))
        for j in range(m - 1):
            g[j, j] += r * n[0]
            g[j, 0] += r * n[j]
            g[j, j + 1] -= r * loss[j]
        out = stoich @ g
        out[0, 0] -= r * n[-1]
        out[0, -1] -= r * n[0]
        out[1, 1] -= r * hop * n[-1]
        out[1, -1] -= r * hop * n[1]
        return out

    sol = solve_ivp(rhs, (0, THETA), np.zeros(m), method="BDF", jac=jac,
                    rtol=1e-6, atol=1e-20)
    assert sol.success
    return sol.y[1:, -1].sum()


# Exponents, activation energies and crossing from the hierarchy in grow,
# at a larger nu/F where the two limits are well separated
LOG_BIG = np.log(1e24)
t_big = crossing_formula(log_ratio=LOG_BIG)
lines, flux_exponents = [], []
for low, high, probe in ((0.80, 0.86, 0.80), (1.20, 1.28, 1.20)):
    b = [1 / (KB * f * t_big) for f in (low, high)]
    y = [np.log(grow(f * t_big, LOG_BIG)) for f in (low, high)]
    slope = (y[0] - y[1]) / (b[0] - b[1])
    lines.append((slope, y[0] - slope * b[0]))
    shifted = np.log(grow(probe * t_big, LOG_BIG + 2))
    flux_exponents.append((y[0] - shifted) / 2)
act1, act3 = E_D / 3, (3 * E_D + 2 * E_B) / 5
assert abs(lines[0][0] - act1) < 0.005
assert abs(lines[1][0] - act3) < 0.005
assert abs(flux_exponents[0] - 1 / 3) < 0.01
assert abs(flux_exponents[1] - 3 / 5) < 0.01
beta_cut = (lines[0][1] - lines[1][1]) / (lines[1][0] - lines[0][0])
t_cut = 1 / (KB * beta_cut)
eta1, eta3 = log_prefactor(1), log_prefactor(3)
t_cut_formula = crossing_formula(eta3 - eta1, LOG_BIG)
assert abs(t_cut / t_cut_formula - 1) < 0.005

# Effects of prefactors on the crossing of the example
T_eta = crossing_formula(eta3 - eta1)
assert abs(numerical_crossing(1, 3, eta1, eta3) - T_eta) < 1e-6
eta3_mult = log_prefactor(3, multiplicity=MULTIPLICITY[3])
T_mult = crossing_formula(eta3_mult - eta1)
T_quarter = crossing_formula(log_ratio=LOG_RATIO - np.log(4))
T_capture = crossing_formula(log_ratio=LOG_RATIO + np.log(10 / 4))
c1, c3 = log_prefactor(1, capture=4.0), log_prefactor(3, capture=4.0)
T_cancel = numerical_crossing(1, 3, c1, c3, LOG_RATIO - np.log(4))
assert abs(T_cancel - T_eta) < 1e-6
T_flux = crossing_formula(log_ratio=LOG_RATIO - np.log(10))
dT_barrier = 0.05 / (KB * LOG_RATIO)

# Hierarchy for the example. The close agreement with the i=3 law at 360 K
# depends on islands above MAX_SIZE keeping their atoms: with decay allowed up
# to 200 atoms the density there is 30% higher.
# At 250 K monomers used up in nucleation
# itself lower the density by roughly a tenth, hence the tolerance
N_250, N_360, N_full = grow(250.0), grow(360.0), grow(T_X)
law_250 = np.exp(log_density(1, 250.0, log_eta=eta1))
law_360 = np.exp(log_density(3, 360.0, log_eta=eta3))
assert abs(np.log(N_250 / law_250)) < 0.2
assert abs(np.log(N_360 / law_360)) < 0.1
law_x = min(np.exp(log_density(1, T_X, log_eta=eta1)),
            np.exp(log_density(3, T_X, log_eta=eta3)))
assert N_full < law_x

# Dimer diffusion and desorption
dimer_threshold = E_D + KB * T_X * np.log(N_X / N1_X)
DIMER_BARRIER, ADSORPTION = 0.50, 2.5
N_mobile = grow(T_X, dimer_barrier=DIMER_BARRIER)
N_threshold = grow(T_X, dimer_barrier=dimer_threshold)
N_slow = grow(T_X, dimer_barrier=0.75)
assert N_mobile < N_threshold < N_full
assert abs(N_slow / N_full - 1) < 0.01
desorbed = np.exp(-(ADSORPTION - E_D) * beta_x) / N_X
assert desorbed < 1e-6

area = SPACING_NM**2
print(f"Diffusion barrier: {E_D:.2f} eV; bond energy: {E_B:.2f} eV")
print(f"Attempt frequency: {NU:.1e} 1/s; flux: {FLUX:.2f} monolayer/s")
print(f"nu/F: {NU/FLUX:.1e}; ln(nu/F): {LOG_RATIO:.3f}")
print(f"Site spacing: {SPACING_NM:.2f} nm; k: {KB:.6e} eV/K")
print("Best bond numbers, sizes 1 to 8:", [BONDS[j] for j in range(1, 9)])
print(f"Crossing temperature, equal prefactors: {T_X:.2f} K")
print(f"kT at crossing: {KB*T_X:.5f} eV")
print(f"D/F at crossing: {R_X:.3e}")
print(f"Island density at crossing, unit prefactors: {N_X:.3e} per site")
print(f"Same density: {N_X/area:.4f} nm^-2 = {N_X/area*1e14:.2e} cm^-2")
print(f"Mean island spacing: {SPACING_NM/np.sqrt(N_X):.2f} nm")
print(f"Monomer density at crossing: {N1_X:.3e} per site")
print(f"Upper end of range where the i=3 law is lowest: {T_UPPER:.1f} K")
print(f"Activation energy i=1: {act1:.3f} eV; i=3: {act3:.3f} eV")
for t in (250.0, 360.0):
    v1, v3 = np.exp(log_density(1, t)), np.exp(log_density(3, t))
    print(f"Unit-prefactor laws at {t:.0f} K: i=1 {v1:.3e}, i=3 {v3:.3e} per site")
print(f"Nucleation rate at crossing over i=1 rate: {rate_fraction:.4f}")
print("Hierarchy test at nu/F = 1e24:")
print(f"  activation energies: {lines[0][0]:.4f}, {lines[1][0]:.4f} eV")
print(f"  flux exponents: {flux_exponents[0]:.4f}, {flux_exponents[1]:.4f}")
print(f"  crossing of limiting lines: {t_cut:.2f} K")
print(f"  formula with prefactors: {t_cut_formula:.2f} K")
print(f"  formula with equal prefactors: {t_big:.2f} K")
print(f"Coverage for prefactors and hierarchy: {THETA:.2f} monolayer")
print(f"eta_1: {np.exp(eta1):.4f}; eta_3: {np.exp(eta3):.4f}")
print(f"Example crossing with these prefactors: {T_eta:.1f} K")
print(f"Trimer multiplicity per site: {MULTIPLICITY[3]}")
print(f"Crossing with prefactors and multiplicity: {T_mult:.1f} K")
print(f"Crossing, D with factor 1/4, capture number 1: {T_quarter:.1f} K")
print(f"Crossing, D with factor 1/4, capture number 10: {T_capture:.1f} K")
print(f"Crossing at tenfold flux: {T_flux:.1f} K")
print(f"Shift for 0.05 eV change of diffusion barrier: {dT_barrier:.1f} K")
print(f"Hierarchy and i=1 law at 250 K: {N_250:.3e}, {law_250:.3e} per site")
print(f"Hierarchy and i=3 law at 360 K: {N_360:.3e}, {law_360:.3e} per site")
print(f"Hierarchy at equal-prefactor crossing: {N_full:.3e} per site")
print(f"Lower law with prefactors there: {law_x:.3e} per site")
print(f"Dimer barrier where dimer loss equals growth at crossing: {dimer_threshold:.3f} eV")
print(f"Density with dimer barrier at that value: {N_threshold:.3e} per site")
print(f"Density with dimer barrier {DIMER_BARRIER:.2f} eV: {N_mobile:.3e} per site")
print(f"Density with dimer barrier 0.75 eV: {N_slow:.3e} per site")
print(f"Rough adsorption energy: {ADSORPTION:.1f} eV")
print(f"Desorption rate over capture rate: {desorbed:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Diffusion barrier: 0.45 eV; bond energy: 0.30 eV
Attempt frequency: 1.0e+13 1/s; flux: 0.01 monolayer/s
nu/F: 1.0e+15; ln(nu/F): 34.539
Site spacing: 0.25 nm; k: 8.617333e-05 eV/K
Best bond numbers, sizes 1 to 8: [0, 1, 2, 4, 5, 7, 8, 10]
Crossing temperature, equal prefactors: 302.39 K
kT at crossing: 0.02606 eV
D/F at crossing: 3.162e+07
Island density at crossing, unit prefactors: 3.162e-03 per site
Same density: 0.0506 nm^-2 = 5.06e+12 cm^-2
Mean island spacing: 4.45 nm
Monomer density at crossing: 1.000e-05 per site
Upper end of range where the i=3 law is lowest: 428.4 K
Activation energy i=1: 0.150 eV; i=3: 0.390 eV
Unit-prefactor laws at 250 K: i=1 1.056e-02, i=3 7.279e-02 per site
Unit-prefactor laws at 360 K: i=1 1.259e-03, i=3 2.882e-04 per site
Nucleation rate at crossing over i=1 rate: 0.3333
Hierarchy test at nu/F = 1e24:
  activation energies: 0.1492, 0.3887 eV
  flux exponents: 0.3313, 0.5981
  crossing of limiting lines: 192.11 K
  formula with prefactors: 192.42 K
  formula with equal prefactors: 188.99 K
Coverage for prefactors and hierarchy: 0.10 monolayer
eta_1: 0.6694; eta_3: 0.8706
Example crossing with these prefactors: 311.3 K
Trimer multiplicity per site: 6
Crossing with prefactors and multiplicity: 324.3 K
Crossing, D with factor 1/4, capture number 1: 315.0 K
Crossing, D with factor 1/4, capture number 10: 294.6 K
Crossing at tenfold flux: 324.0 K
Shift for 0.05 eV change of diffusion barrier: 16.8 K
Hierarchy and i=1 law at 250 K: 6.491e-03, 7.073e-03 per site
Hierarchy and i=3 law at 360 K: 2.458e-04, 2.509e-04 per site
Hierarchy at equal-prefactor crossing: 1.778e-03 per site
Lower law with prefactors there: 2.117e-03 per site
Dimer barrier where dimer loss equals growth at crossing: 0.600 eV
Density with dimer barrier at that value: 1.703e-03 per site
Density with dimer barrier 0.50 eV: 1.118e-03 per site
Density with dimer barrier 0.75 eV: 1.778e-03 per site
Rough adsorption energy: 2.5 eV
Desorption rate over capture rate: 2.2e-32
ALL CHECKS PASSED
```
